# Outside the Spinodal Is Not Stable: A Model Hafnium Silicate

Take one mole of an amorphous oxide in which a tenth of the formula units are HfO2 and the rest SiO2. Compare it with the crudest alternative: the same material as two separate lumps, one of pure amorphous HfO2 and one of pure amorphous SiO2. Measure free energy from the separate lumps, so that theirs is zero. In a symmetric regular solution, mixing to HfO2 mole fraction \(x\) changes the free energy per mole of formula units by

\[
g(x)=\Omega x(1-x)+RT\,[x\ln x+(1-x)\ln(1-x)] .
\]

The first term is the mean-field cost of unlike neighbours, the second the entropy of random mixing. With \(\Omega=40\) kJ/mol and \(T=1273\) K, \(RT=10584.3\) J/mol, and at \(x_0=0.10\)

\[
g(x_0)=40000(0.09)+10584.3(-0.32508)=3600-3440.8=159.2\ \text{J/mol}.
\]

This is positive. At fixed temperature and pressure the lower free energy wins, so the mixture is not the equilibrium state: even complete unmixing would improve on it. Yet this composition lies outside the spinodal.

## The belief and its appeal

The belief is that a mixed oxide outside its spinodal is stable, because the spinodal marks where the mixture begins to fall apart. There is a sound calculation behind it.

Let the mixture split into a poor part \(x_a<x_0\) and a rich part \(x_b>x_0\), with \(s\) the share of formula units in the rich part. Conservation of HfO2 requires \((1-s)x_a+sx_b=x_0\), hence

\[
s=\frac{x_0-x_a}{x_b-x_a},\qquad 1-s=\frac{x_b-x_0}{x_b-x_a}.
\]

Leaving interface energy aside, the change is \(\Delta G=(1-s)g(x_a)+sg(x_b)-g(x_0)\). Expand both values of \(g\) about \(x_0\). The constant terms cancel, and the linear terms cancel by conservation. The quadratic terms give

\[
\Delta G\simeq\tfrac12 g''(x_0)\left[(1-s)(x_a-x_0)^2+s(x_b-x_0)^2\right].
\]

Inserting the shares, the bracket becomes

\[
\frac{(x_b-x_0)(x_0-x_a)\,[(x_0-x_a)+(x_b-x_0)]}{x_b-x_a}=(x_0-x_a)(x_b-x_0),
\]

so that

\[
\Delta G\simeq\tfrac12 g''(x_0)(x_0-x_a)(x_b-x_0).
\]

The product is positive, so the sign of \(g''\) decides whether a small split costs energy. Differentiating \(g\) twice,

\[
g'(x)=\Omega(1-2x)+RT\ln\frac{x}{1-x},\qquad
g''(x)=\frac{RT}{x(1-x)}-2\Omega .
\]

The spinodal is \(g''=0\), or \(x^2-x+RT/(2\Omega)=0\), with roots

\[
x=\tfrac12\left[1\mp\sqrt{1-2RT/\Omega}\right]=0.1569,\ 0.8431 .
\]

The roots merge at the critical temperature \(\Omega/(2R)=2405\) K. At our composition,

\[
g''(0.10)=\frac{10584.3}{0.09}-80000=37603\ \text{J/mol}>0 .
\]

Small splits therefore cost free energy. The error lies in extending this result to large splits, about which a Taylor expansion at one point says nothing.

## What stability requires

The expansion can be replaced by an identity. Define the height of the curve above its tangent at \(x_0\),

\[
D(x)=g(x)-g(x_0)-g'(x_0)(x-x_0).
\]

Average \(D\) over the two parts. The term in \(g'(x_0)\) vanishes by conservation, leaving

\[
\Delta G=(1-s)D(x_a)+sD(x_b)
\]

for splits of any size. If \(D\ge0\) everywhere, no split lowers the energy; the same averaging covers three or more parts.

Conversely, suppose \(D(x_b)<0\) for some rich composition. Choose \(x_a=x_0-\epsilon\) with small \(\epsilon\). Then \(s\simeq\epsilon/(x_b-x_0)\), while \(D(x_a)\simeq\tfrac12g''(x_0)\epsilon^2\). The gain is first order in \(\epsilon\) and the cost second order, so \(\Delta G<0\). If instead \(D<0\) at some poor composition, the same argument applies with the rich part placed at \(x_0+\epsilon\). Stability is thus a condition on the whole curve: it must nowhere pass below the tangent. The spinodal criterion examines the curve near the point of contact.

For \(x_0=0.10\) the tangent has slope 8743.9 J/mol. The curve rises above it at first, crosses it at \(x=0.3138\), and stays below it from there to \(x=1\). Since \(g\) is convex to the left of \(x_0\), \(D(x_a)\ge0\) there, and a gain needs \(D(x_b)<0\). No two-part split whose rich part stays below 0.3138 lowers the energy; beyond that value some split does. This is the composition a fluctuation must exceed before even its bulk free energy becomes favourable.

## The equilibrium split

Two coexisting phases share a common tangent. Because \(g(x)=g(1-x)\), the points \(x_\beta\) and \(1-x_\beta\) are equally high and the line joining them is horizontal. Tangency then requires \(g'(x_\beta)=0\):

\[
\ln\frac{x_\beta}{1-x_\beta}+\frac{\Omega}{RT}(1-2x_\beta)=0 .
\]

With \(\Omega/RT=3.7792\), the root away from \(x=1/2\) is \(x_\beta=0.0273\), and its partner is 0.9727. These are the binodal compositions. They are the two lowest points of \(g\), so no average over phases can lie lower. A lower convex hull constructed from sampled values of \(g\) gives the same two compositions.

Our mixture has \(0.0273<0.10<0.1569\): inside the binodal, outside the spinodal. Conservation gives the share of the HfO2-rich phase,

\[
s=\frac{0.10-0.0273}{0.9727-0.0273}=0.0769 ,
\]

and the energy released per mole of mixture is

\[
g(x_0)-g(x_\beta)=159.2-(-263.3)=422.5\ \text{J/mol}.
\]

The mixture resists small fluctuations and loses to a large one. That is metastability.

## How wide the metastable region is

At fixed \(x_0\) and \(\Omega\), the two boundary conditions can be solved for temperature:

\[
T_{\rm spin}=\frac{2\Omega x_0(1-x_0)}{R}=866\ \text{K},\qquad
T_{\rm bin}=\frac{\Omega(1-2x_0)}{R\ln[(1-x_0)/x_0]}=1752\ \text{K}.
\]

Above 1752 K the mixture is stable against demixing, between the two it is metastable, and below 866 K it is unstable.

The order of the two temperatures is general in this model. Put \(u=1-2x_0\), with \(0<u<1\). Then \(4x_0(1-x_0)=1-u^2\) and \(\ln[(1-x_0)/x_0]=2\,\mathrm{artanh}\,u\), so

\[
\frac{RT_{\rm spin}}{\Omega}=\frac{1-u^2}{2},\qquad
\frac{RT_{\rm bin}}{\Omega}=\frac{u}{2\,\mathrm{artanh}\,u}.
\]

Now \(\mathrm{artanh}\,u/u=1+u^2/3+u^4/5+\dots\) is smaller, term by term, than \(1/(1-u^2)=1+u^2+u^4+\dots\). Hence \(T_{\rm bin}>T_{\rm spin}\). The gap closes as \(u\to0\): at \(x_0=1/2\), and there alone, leaving the spinodal on heating does mean becoming stable. By symmetry the same holds for \(x_0>1/2\).

## Small and large fluctuations in time

Let composition vary along one direction \(z\), and add a gradient energy, so that the energy density in units of \(RT\) per molar volume is \(f+\tfrac12(\partial x/\partial z)^2\), with \(f=g/RT\) and \(z\) in units of a gradient length \(\ell\). Diffusion with constant mobility, in suitable time units, obeys

\[
\frac{\partial x}{\partial t}=\frac{\partial^2}{\partial z^2}\left[f'(x)-\frac{\partial^2x}{\partial z^2}\right].
\]

A weak ripple of wavenumber \(q\) about \(x_0\) varies as \(e^{\lambda t}\) with \(\lambda=-q^2[f''(x_0)+q^2]\). For positive \(f''\) every ripple decays.

The full equation was integrated to \(t=500\) on a periodic length of 48. Noise of peak-to-peak size 0.0397 about a mean of 0.10 decayed until only the integrator's error, about \(10^{-9}\), was left. The same noise about 0.30, inside the spinodal, grew to 0.945. A broad seed with peak composition 0.637, at overall mean 0.10, sharpened into a narrower layer with peak 0.972. Holding the mean fixed puts its background at 0.037, and its energy starts slightly below that of the uniform mixture, so it cannot return to uniform; this run shows where a large disturbance ends, not a barrier being crossed. A weaker seed of the same width, with peak 0.28 and energy above the uniform state, ends in the same layer: its core lies inside the spinodal and steepens, so 0.3138 is not a threshold for the starting peak. Mean composition and temperature were the same as in the first run; the size of the disturbance decided the outcome.

## How much protection the barrier gives

A first small nucleus draws on a large reservoir at \(x_0\), so its driving force per mole of nucleus is the largest drop below the tangent: 8138 J/mol, at \(x=0.9893\). This differs from 422.5 J/mol, which is counted per mole of the whole mixture. With a molar volume of 25 cm3/mol the drop is \(\Delta g_v=3.26\times10^8\) J/m3. For a sharp sphere with interface energy \(\sigma\),

\[
W(r)=4\pi r^2\sigma-\tfrac43\pi r^3\Delta g_v .
\]

Setting \(W'=0\) gives \(r^*=2\sigma/\Delta g_v\) and \(W^*=16\pi\sigma^3/(3\Delta g_v^2)\). The rough choice \(\sigma=0.1\) J/m2 yields \(r^*=0.61\) nm and \(W^*=9.0\,kT\).

A nucleus this small has no sharp boundary. Fixing \(\ell\) so that the gradient model has the same flat-interface energy gives \(\ell=0.47\) nm. Its critical nucleus reaches 0.656 at the centre, far short of 0.9893, and its barrier is \(2.3\,kT\). At \(x_0=0.14\), nearer the spinodal, the barrier is \(0.2\,kT\). Both estimates scale as \(\sigma^3\), and a continuum description is strained at this size, so they are orders of magnitude. Doubling \(\sigma\) would raise both barriers eightfold. For the value chosen here, they illustrate that "metastable" need not mean "long-lived". With a barrier of a few \(kT\), persistence would have to come mainly from slow diffusion, which is not modelled here.

## The real film

The numbers are meant to resemble a silica-rich hafnium silicate gate film, a few nanometres thick, given an activation anneal near 1000 °C. The value of \(\Omega\) is a round parameter, not a measurement, and 0.10 is a low hafnium content; a film with a mole fraction between 0.157 and 0.843 would in this model lie inside the spinodal. At 1273 K the verdict for \(x_0=0.10\) holds for \(\Omega\) between 29.1 and 58.8 kJ/mol. Symmetry is an assumption too. An added term \(Lx(1-x)(1-2x)\) changes \(g''\) by \(-(6-12x)L\), or \(-4.8L\) at 0.10, so \(L=37603/4.8\approx7.8\) kJ/mol, a fifth of \(\Omega\), would bring the mixture to the spinodal. With \(L=\pm5\) kJ/mol it remains metastable.

Real films can also crystallize. If crystalline HfO2 lies 30 kJ/mol below the amorphous form, a rough assumption, the solubility limit follows from equating the chemical potential \(g+(1-x)g'\) of HfO2 in the mixture to that of the crystal:

\[
RT\ln x+\Omega(1-x)^2=-30\ \text{kJ/mol},
\]

which gives \(x=0.0014\) instead of 0.027. The mixture is then further from equilibrium. Any additional competing phase, crystalline HfSiO4 included, can lower the best attainable energy but cannot raise it, so none can restore stability.

Interface energy works the other way. Spherical precipitates of radius \(r\), holding a share \(s\) of the material, cost \(3\sigma V_ms/r\) per mole of mixture, where \(V_m\) is the molar volume. Neglecting the shift of phase compositions by curvature, this equals the gain of 422.5 J/mol at \(r=1.36\) nm. In a 4 nm film a sphere as wide as the film still leaves a net gain of at least 134 J/mol, the value at the binodal compositions. A film thinner than about 2.7 nm could not hold break-even spheres at this full separation. Sparse spheres do better, because each draws on a large reservoir: by the sharp-sphere formula above, \(W(r)=0\) at \(r=3\sigma/\Delta g_v=0.92\) nm. A whole sharp sphere of this size needs about 1.8 nm of thickness; a hemisphere on a surface where both phases have the same surface energy needs half that and has half the barrier. A film thinner than these rough limits would exclude such precipitates. Even that would not make the mixture stable if stress can relax, because a film can also separate sideways. Columns of radius \(a\) running from one surface to the other cost \(2\sigma V_ms/a\) per mole of mixture, whatever the thickness, if both phases have the same surface energies. At \(a=5\) nm this is 77 J/mol, well below the gain of 422.5 J/mol.

Stress sets a limit to this argument. The two oxides differ in molar volume, so separation strains the network unless it can flow. For a uniform, isotropic bulk solid with Young's modulus \(E\), Poisson ratio \(\nu\) and linear misfit \(\eta\) per unit of mole fraction, the full split costs \(\eta^2EV_m(x_0-x_\beta)(1-x_\beta-x_0)/(1-\nu)\) per mole of mixture. With \(\eta\approx0.07\), a rough estimate that assumes a near-crystalline HfO2 density (9.0 g/cm3 would give about 0.05), and silica's \(E\approx72\) GPa and \(\nu\approx0.17\), this is about 0.7 kJ/mol, more than the gain. That rules out the full split but not every split. The elastic term \(K(x-x_0)^2\), with \(K=\eta^2EV_m/(1-\nu)=10.6\) kJ/mol, differs from \(-Kx(1-x)\) only by a linear function of \(x\), so it acts as a lowering of \(\Omega\) to 29.4 kJ/mol, just above the limit of 29.1. At \(\eta=0.07\) the mixture is still marginally metastable, with a best gain of about 0.5 J/mol. Above \(\eta\approx0.071\) no split gains, and at \(\eta=0.05\) the best gain is about 130 J/mol. Unrelaxed stress thus cuts the driving force sharply and could keep the mixture from separating, depending on a misfit known here only roughly.

Cooling brings no thermodynamic safety. At 400 K, with \(\Omega\) unchanged, \(g''(0.10)=-43\) kJ/mol, and the film is inside the spinodal. If it stays mixed there, slow atomic motion is a likely reason, and unrelaxed stress may contribute. The remaining values are in the numerical output below.

## Computed results

```
interaction: 40.0 kJ/mol; temperature: 1273 K
R T: 10584.3 J/mol; interaction/(R T): 3.7792
critical temperature: 2405 K
spinodal mole fractions: 0.1569 and 0.8431
binodal mole fractions: 0.0273 and 0.9727
binodal from convex hull: 0.0273 and 0.9727
curvature g'' at x=0.10: 37603 J/mol
slope g' at x=0.10: 8743.9 J/mol
g at x=0.10: 159.2 J/mol
g at binodal: -263.3 J/mol
gain on full separation: 422.5 J/mol
gain from brute-force search: 422.5 J/mol
mole share of HfO2-rich phase: 0.0769
rich composition needed for a gain: 0.3138
composition of largest tangent drop: 0.9893
largest tangent drop: 8138 J/mol
x=0.10 metastable from 866 K to 1752 K
x=0.10 metastable at 1273 K for interaction 29.07 to 58.80 kJ/mol
curvature at 400 K, x=0.10: -43047 J/mol
asymmetry putting x=0.10 on spinodal: 7.83 kJ/mol
asymmetry -5 kJ/mol: left binodal 0.0446, left spinodal 0.2144
asymmetry +5 kJ/mol: left binodal 0.0162, left spinodal 0.1163
assumed crystallization gain: 30 kJ/mol
solubility limit against crystalline HfO2: 0.00136
noise, initial peak-to-peak: 0.0397
noise at mean 0.10, final peak-to-peak: 9.0e-10
noise at mean 0.30, final peak-to-peak: 0.945
large seed at mean 0.10, peak: 0.637 initially, 0.972 finally
reduced interface energy: 0.5045 (integral), 0.5019 (relaxed layer)
assumed interface energy: 0.10 J/m2; molar volume: 25 cm3/mol
gradient length: 0.468 nm
sharp nucleus: radius 0.614 nm, barrier 9.00 kT
diffuse nucleus: half-height radius 0.595 nm, barrier 2.31 kT
diffuse nucleus centre composition: 0.6564
scaling-identity residual of diffuse nucleus: 4.5e-10
diffuse barrier at x=0.14: 0.20 kT
break-even precipitate radius: 1.36 nm
film thickness: 4.0 nm
net gain, sphere as wide as the film: 134.1 J/mol
```
